# Frequency grids for the one-mode RPA correlation energy: a numerical check

```python
# One-mode direct RPA: gap D, coupling K, Omega = sqrt(D^2 + 2DK), Q(w) = 2DK/(D^2+w^2),
# f(w) = [ln(1+Q) - Q]/(2 pi).  Result under test: int_0^inf f dw = (Omega - D - K)/2,
# and the error laws (rule minus exact) of N-point uniform trapezoid, mapped Gauss-Legendre
# w = w0 (1+x)/(1-x), and logarithmic trapezoid grids.  e(s) is the error of a rule on the
# unit Lorentzian (2/pi) s/(w^2+s^2); c = D^2 K^2/pi is the tail constant, f ~ -c/w^4.
# Example: H2, RHF/STO-3G, K = 2(gu|gu).  All energies and frequencies in eV.
import numpy as np
import mpmath as mp
from numpy.polynomial.legendre import leggauss
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from pyscf import gto, scf
from pyscf.scf import hf
hf.MUTE_CHKFILE = True
mp.mp.dps = 30
pi = np.pi
HA = pc['Hartree energy in eV'][0]
BOHR = pc['Bohr radius'][0] * 1e10

def omega(D, K): return np.sqrt(D*D + 2*D*K)
def exact(D, K): return (omega(D, K) - D - K) / 2
def tailc(D, K): return D*D*K*K / pi
def f(w, D, K):
    Q = 2*D*K / (D*D + w*w)
    return (np.log1p(Q) - Q) / (2*pi)
def fmp(D, K):
    def g(w):
        Q = 2*mp.mpf(D)*K / (mp.mpf(D)**2 + w*w)
        return (mp.log1p(Q) - Q) / (2*mp.pi)
    return g
def uniform(N, h):
    # N points with step h, cutoff W = (N-1) h
    wt = np.full(N, float(h)); wt[[0, -1]] /= 2
    return h*np.arange(N), wt
def gauss(N, w0):
    x, a = leggauss(N)
    return w0*(1 + x)/(1 - x), 2*w0*a/(1 - x)**2
def logpar(N, w0):
    lam = pi*np.sqrt(0.75*(N - 1))
    return lam, w0*np.exp(-lam), w0*np.exp(lam/3), pi**2/lam
def loggrid(N, w0):
    lam, lo, hi, h = logpar(N, w0)
    w = lo*np.exp(h*np.arange(N))
    assert abs(w[-1]/hi - 1) < 1e-10
    wt = h*w; wt[[0, -1]] /= 2
    return w, wt
def err(rule, D, K): return np.sum(rule[1]*f(rule[0], D, K)) - exact(D, K)
def lorentz_err(rule, s): return np.sum(rule[1]*2/pi*s/(rule[0]**2 + s*s)) - 1
def uniform_disc(h, D, K):
    O = omega(D, K)
    return (h/(2*pi)*(np.log1p(-np.exp(-2*pi*O/h)) - np.log1p(-np.exp(-2*pi*D/h)))
            - K/np.expm1(2*pi*D/h))
def xi(s, w0):
    z = (1j*s - w0)/(1j*s + w0)
    return z + np.sqrt(z - 1)*np.sqrt(z + 1)
def rho(s, w0):
    b = (s + w0)/np.hypot(s, w0)
    return b + np.sqrt(b*b - 1)
XS, WS = leggauss(200)
def gauss_pred(N, w0, D, K):
    O = omega(D, K); s = D + (O - D)*(XS + 1)/2; a = WS*(O - D)/2
    u, uD = 4*xi(s, w0)**(-(2*N + 1)), 4*xi(D, w0)**(-(2*N + 1))
    return (a @ u.imag - K*uD.imag)/2, (a @ abs(u) + K*abs(uD))/2
def log_pred(N, w0, D, K):
    lam, lo, hi, h = logpar(N, w0); O = omega(D, K); disc = 0.0
    for m in range(1, 7):
        k = 2*pi*m/h
        prim = lambda s: s*(np.cos(k*np.log(s/lo)) + k*np.sin(k*np.log(s/lo)))/(1 + k*k)
        disc += (prim(O) - prim(D) - K*np.cos(k*np.log(D/lo)))/np.cosh(pi**2*m/h)
    low = -f(0.0, D, K)*lo*(h/2)/np.tanh(h/2)
    up = tailc(D, K)/hi**3*(h/2)/np.tanh(1.5*h)
    tol = 2.5*low*(lo/D)**2 + 1.5*up*(2*D*D + 4*D*K/3)/hi**2 + 1e-12
    return disc, low, up, tol

# H2 parameters
R = 0.74
mol = gto.M(atom=[['H', (0, 0, 0)], ['H', (0, 0, R/BOHR)]], unit='Bohr', basis='sto-3g', verbose=0)
mf = scf.RHF(mol); mf.conv_tol = 1e-12; mf.kernel()
assert mf.converged
eg, eu = mf.mo_energy*HA
pair = np.outer(mf.mo_coeff[:, 0], mf.mo_coeff[:, 1]).ravel()
V = mol.intor('int2e').reshape(4, 4)*HA
J = pair @ V @ pair
D, K = eu - eg, 2*J
O, E, c = omega(D, K), exact(D, K), tailc(D, K)
w0 = np.sqrt(D*O)

# spin-orbital RPA matrix, boson Hamiltonian, and determinant in the AO-pair basis
A = D*np.eye(2) + J*np.ones((2, 2)); B = J*np.ones((2, 2))
ev = np.sort(np.linalg.eigvals(np.block([[A, B], [-B, -A]])).real)[2:]
assert np.allclose(ev, [D, O], atol=1e-9) and abs((ev.sum() - np.trace(A))/2 - E) < 1e-9
b = np.diag(np.sqrt(np.arange(1, 60.0)), 1)
Eb = np.linalg.eigvalsh((D + K)*b.T @ b + K/2*(b @ b + b.T @ b.T))[0]
assert abs(Eb - E) < 1e-9
for w in (0.0, 20.0, 150.0):
    M = -4*D/(D*D + w*w)*np.outer(pair, pair) @ V
    assert abs((np.log(np.linalg.det(np.eye(4) - M)) + np.trace(M))/(2*pi) - f(w, D, K)) < 1e-12

cases = [(D, K), (1.0, 50.0)]
for d, k in cases + [(2.0, -0.9)]:
    pts = [0] + sorted([float(d), float(omega(d, k))]) + [float(10*(d + abs(k))), mp.inf]
    assert abs(float(mp.quad(fmp(float(d), float(k)), pts)) - exact(d, k)) < 1e-11
for d, k in cases:
    o = omega(d, k); s0 = np.sqrt(d*o); ck = tailc(d, k); corr = 2*d*d + 4*d*k/3
    W = float(30*o)
    t = -float(mp.quad(fmp(float(d), float(k)), [W, 10*W, mp.inf]))
    assert abs((t/(ck/(3*W**3)) - 1)/(-0.6*corr/W**2) - 1) < 0.01
    for rule in (uniform(9, d), gauss(5, s0), loggrid(10, s0)):
        I = quad(lambda s: lorentz_err(rule, s), d, o, epsabs=1e-12, epsrel=1e-12, limit=200)[0]
        assert abs((I - k*lorentz_err(rule, d))/2 - err(rule, d, k)) < 1e-9
    for h in (0.5*d, d, 3*d):
        assert abs(err(uniform(400001, h), d, k) - uniform_disc(h, d, k)) < 1e-11
    for scale in (s0, 10*s0, 0.1*s0):
        z = mp.mpc(-scale, d)/mp.mpc(scale, d)
        q2 = mp.quad(lambda x: mp.legendre(6, x)/(z - x), mp.linspace(-1, 1, 9))
        ex = float(2*mp.re(-1j/mp.pi*q2/mp.legendre(6, z)))
        assert abs(ex - lorentz_err(gauss(6, scale), d)) < 1e-12
        assert abs(abs(xi(d, scale)) - rho(d, scale)) < 1e-10
        for N in range(4, 40):
            p, env = gauss_pred(N, scale, d, k)
            if env > 1e-10:   # above round-off; the asymptotic form is good to relative O(1/N)
                assert abs(err(gauss(N, scale), d, k) - p) < env/N
    scan = s0*np.exp(np.linspace(-2.0, 2.3, 2001)); ss = np.linspace(d, o, 41)
    best = scan[np.argmax([abs(xi(ss, u)).min() for u in scan])]
    assert abs(np.log(best/s0)) < 4.3/2000
    for N in range(4, 65):
        disc, low, up, tol = log_pred(N, s0, d, k)
        assert abs(err(loggrid(N, s0), d, k) - disc - low - up) < tol

Wfix, hfix = 300.0, D/3
slope_u = np.log2(err(uniform(129, hfix), D, K)/err(uniform(65, hfix), D, K))
assert abs(slope_u + 3) < 0.05
Ns = np.arange(8, 101)
slope_l = np.polyfit(np.sqrt(Ns - 1), [np.log(abs(err(loggrid(n, w0), D, K))) for n in Ns], 1)[0]
assert abs(slope_l/(-pi*np.sqrt(0.75)) - 1) < 0.10   # oscillating, slowly varying prefactor
# many points at fixed cutoff: the error stalls at the missing tail
Nfine = 2000
stall = err(uniform(Nfine, Wfix/(Nfine - 1)), D, K)
tail_fix = c/(3*Wfix**3)
tail_corr = -0.6*(2*D*D + 4*D*K/3)/Wfix**2
assert abs(stall/tail_fix - 1) < 0.03
assert abs(stall/tail_fix - 1 - tail_corr) < 1e-3   # next term is of order (D/W)^4

print(f"H2 RHF/STO-3G, R = {R} angstrom")
print(f"eps_g = {eg:.5f} eV, eps_u = {eu:.5f} eV, (gu|gu) = {J:.5f} eV")
print(f"D = {D:.5f} eV, K = {K:.5f} eV, Omega = {O:.5f} eV, Omega/D = {O/D:.5f}")
print(f"E exact = {E:.8f} eV = {E/HA:.8f} hartree; boson diagonalization = {Eb:.8f} eV")
print(f"Q(0) = {2*K/D:.5f}, f(0) = {f(0.0, D, K):.6f}, c = {c:.1f} eV^4")
print(f"w0 = sqrt(D Omega) = {w0:.4f} eV, rho = {rho(D, w0):.4f}, rho^2 = {rho(D, w0)**2:.4f}")
print(f"fixed W = {Wfix:.0f} eV: tail c/(3W^3) = {tail_fix:.3e} eV, relative correction = {tail_corr:+.4f}")
print(f"fixed W = {Wfix:.0f} eV: measured error at N = {Nfine} is {stall:.3e} eV")
print(f"fixed h = D/3 = {hfix:.4f} eV: infinite-grid error = {uniform_disc(hfix, D, K):.3e} eV")
print("4-point Gauss: x, Legendre weight, w (eV), mapped weight (eV), f, product (eV)")
g4 = gauss(4, w0)
for x, a, w, wt in zip(*leggauss(4), *g4):
    print(f"  {x:+.6f} {a:.6f} {w:10.4f} {wt:10.4f} {f(w, D, K):+.5e} {wt*f(w, D, K):+.6f}")
print(f"  sum = {err(g4, D, K) + E:.6f} eV, error = {err(g4, D, K):+.3e} eV")
table = (4, 8, 12, 16, 32, 64)
print("measured error (eV): N, uniform fixed W, uniform fixed h, Gauss, log")
for N in table:
    r = [err(g, D, K) for g in (uniform(N, Wfix/(N - 1)), uniform(N, hfix), gauss(N, w0), loggrid(N, w0))]
    if N == 32:
        assert abs(r[2]) < abs(r[3]) < min(abs(r[0]), abs(r[1]))
    print(f"  {N:3d} " + " ".join(f"{v:+.3e}" for v in r))
print("predicted error (eV), same columns (nan: W < 4D, tail law not valid)")
for N in table:
    p = []
    for h in (Wfix/(N - 1), hfix):
        W = (N - 1)*h
        if W < 4*D:
            p.append(np.nan); continue
        tl = c/(3*W**3); p.append(uniform_disc(h, D, K) + tl)
        tol = 1.5*tl*(0.6*(2*D*D + 4*D*K/3) + h*h)/W**2
        assert abs(err(uniform(N, h), D, K) - p[-1]) < tol
    p += [gauss_pred(N, w0, D, K)[0], sum(log_pred(N, w0, D, K)[:3])]
    print(f"  {N:3d} " + " ".join(f"{v:+.3e}" for v in p))
print("log grid: N, lambda, h, w_min (eV), w_max (eV), step/low/high errors (eV)")
for N in (8, 16, 32):
    lam, lo, hi, h = logpar(N, w0); q = log_pred(N, w0, D, K)
    print(f"  {N:3d} {lam:.3f} {h:.4f} {lo:.3e} {hi:.1f} {q[0]:+.3e} {q[1]:+.3e} {q[2]:+.3e}")
print("Gauss scale: w0 (eV), rho_min, errors at N = 8 and 16 (eV)")
for u in (0.1*w0, w0, 10*w0):
    print(f"  {u:9.3f} {min(rho(D, u), rho(O, u)):.4f} "
          f"{err(gauss(8, u), D, K):+.3e} {err(gauss(16, u), D, K):+.3e}")
print(f"uniform fixed h: measured power of N-1 = {slope_u:.3f}")
print(f"log: d ln|err|/d sqrt(N-1) measured {slope_l:.3f}, predicted {-pi*np.sqrt(0.75):.3f}")
def needed(make, top, target):
    bad = [n for n in range(2, top) if abs(err(make(n), D, K)) > target]
    assert max(bad + [1]) < top - 10
    return max(bad + [1]) + 1
for target in (1e-3, 1e-6):
    n = (needed(lambda n: uniform(n, hfix), 400, target), needed(lambda n: gauss(n, w0), 50, target),
         needed(lambda n: loggrid(n, w0), 120, target))
    print(f"points to stay below {target:.0e} eV: uniform fixed h {n[0]}, Gauss {n[1]}, log {n[2]}")
d, k = cases[1]; o = omega(d, k); s0 = np.sqrt(d*o)
print(f"stiff model D = {d} eV, K = {k} eV: Omega = {o:.5f} eV, E = {exact(d, k):.6f} eV")
print(f"  w0 = {s0:.4f} eV, rho = {rho(d, s0):.4f}; errors (eV): N, Gauss, log")
for N in (8, 16, 32):
    print(f"  {N:3d} {err(gauss(N, s0), d, k):+.3e} {err(loggrid(N, s0), d, k):+.3e}")
print("ALL CHECKS PASSED")
```

It prints:

```
H2 RHF/STO-3G, R = 0.74 angstrom
eps_g = -15.74325 eV, eps_u = 18.26274 eV, (gu|gu) = 4.93099 eV
D = 34.00600 eV, K = 9.86198 eV, Omega = 42.74506 eV, Omega/D = 1.25699
E exact = -0.56145454 eV = -0.02063307 hartree; boson diagonalization = -0.56145454 eV
Q(0) = 0.58001, f(0) = -0.019509, c = 35800.5 eV^4
w0 = sqrt(D Omega) = 38.1260 eV, rho = 2.4087, rho^2 = 5.8016
fixed W = 300 eV: tail c/(3W^3) = 4.420e-04 eV, relative correction = -0.0184
fixed W = 300 eV: measured error at N = 2000 is 4.340e-04 eV
fixed h = D/3 = 11.3353 eV: infinite-grid error = -5.257e-08 eV
4-point Gauss: x, Legendre weight, w (eV), mapped weight (eV), f, product (eV)
  -0.861136 0.347855     2.8447     7.6576 -1.92743e-02 -0.147595
  -0.339981 0.652145    18.7793    27.6948 -1.22115e-02 -0.338194
  +0.339981 0.652145    77.4039   114.1516 -6.59758e-04 -0.075312
  +0.861136 0.347855   510.9874  1375.5342 -5.19601e-07 -0.000715
  sum = -0.561816 eV, error = -3.611e-04 eV
measured error (eV): N, uniform fixed W, uniform fixed h, Gauss, log
    4 -4.440e-01 +1.196e-01 -3.611e-04 -4.709e-02
    8 -3.361e-02 +1.908e-02 -2.608e-06 -6.660e-03
   12 -1.979e-03 +5.597e-03 -4.476e-09 -1.358e-03
   16 +2.781e-04 +2.305e-03 -5.015e-12 -3.458e-04
   32 +4.344e-04 +2.716e-04 +1.443e-15 -4.537e-06
   64 +4.341e-04 +3.262e-05 +8.882e-16 -8.168e-09
predicted error (eV), same columns (nan: W < 4D, tail law not valid)
    4 -4.440e-01 +nan -3.688e-04 -4.662e-02
    8 -3.361e-02 +nan -2.657e-06 -6.655e-03
   12 -1.974e-03 +nan -4.538e-09 -1.358e-03
   16 +2.842e-04 +2.428e-03 -5.070e-12 -3.458e-04
   32 +4.420e-04 +2.750e-04 +1.958e-24 -4.537e-06
   64 +4.420e-04 +3.271e-05 -5.284e-49 -8.168e-09
log grid: N, lambda, h, w_min (eV), w_max (eV), step/low/high errors (eV)
    8 7.198 1.3711 2.851e-02 420.0 -7.638e-03 +6.408e-04 +3.422e-04
   16 10.537 0.9366 1.011e-03 1278.3 -3.760e-04 +2.116e-05 +9.055e-06
   32 15.148 0.6515 1.006e-05 5945.0 -4.814e-06 +2.031e-07 +7.382e-08
Gauss scale: w0 (eV), rho_min, errors at N = 8 and 16 (eV)
      3.813 1.5056 -3.378e-03 -1.022e-05
     38.126 2.4087 -2.608e-06 -5.015e-12
    381.260 1.5056 +5.208e-03 +1.935e-05
uniform fixed h: measured power of N-1 = -3.014
log: d ln|err|/d sqrt(N-1) measured -2.494, predicted -2.721
points to stay below 1e-03 eV: uniform fixed h 21, Gauss 3, log 13
points to stay below 1e-06 eV: uniform fixed h 200, Gauss 9, log 39
stiff model D = 1.0 eV, K = 50.0 eV: Omega = 10.04988 eV, E = -20.475062 eV
  w0 = 3.1702 eV, rho = 2.0120; errors (eV): N, Gauss, log
    8 +6.010e-04 +1.189e-01
   16 -6.646e-10 -9.235e-04
   32 -3.553e-15 +4.227e-05
ALL CHECKS PASSED
```
